# Why semilocal functionals spread the Mg acceptor hole in GaN

## One hole shared by two distant molecules

Take two identical ammonia molecules 10 Å apart and remove one electron. The hole may sit on the left molecule, on the right one, or in an equal superposition. At large separation, with the weak forces between molecules left aside, all three states have the same energy, $E(0)+E(1)$. Here $E(q)$ is the energy of one molecule with hole charge $q$.

PBE, a semilocal functional, puts the shared hole about 2 eV below that value (2.28 eV in the small basis used below). Nothing physical favours sharing by such an amount. The same false preference acts on the hole of neutral magnesium on a gallium site in GaN, where it competes with a real preference for localisation: the relaxation of the lattice around a hole held on one nitrogen. Which functional localises the hole depends on the sizes of these terms.

## The false reward for sharing

In the superposition each molecule carries half a hole on average. A functional that adds the energies of distant fragments must therefore satisfy $2E(1/2)=E(0)+E(1)$. For $M$ distant copies the condition is $M\,E(1/M)=(M-1)E(0)+E(1)$, which puts $E(1/M)$ on the straight line between $E(0)$ and $E(1)$. The simplest departure from the line that vanishes at both ends is

$$E(q)=E(0)+Iq-\frac{\kappa}{2}\,q(1-q),\qquad I=E(1)-E(0).$$

The curvature is $\kappa$. Sharing one hole among $M$ sites changes the energy by

$$M E(1/M)-(M-1)E(0)-E(1)=-\frac{\kappa}{2}\left(1-\frac1M\right),$$

because each site contributes $-(\kappa/2)(1/M)(1-1/M)$ and the linear terms cancel. Positive $\kappa$ rewards spreading, and negative $\kappa$ punishes it.

For PBE and ammonia, in the 6-31G* basis at fixed geometry, the midpoint energy gives $\kappa=10.35$ eV. Two molecules should then gain $10.35/4=2.59$ eV. The functional also lets the two half-holes repel each other, by $e^2/(4\times10\ \text{Å})=0.36$ eV, where $e^2$ stands for $e^2/4\pi\varepsilon_0=14.40$ eV Å. The prediction is $-2.23$ eV, against $-2.28$ eV from the calculation on the real pair. For a hole shared by four distant molecules the formula gives $-3.88$ eV, and the sum of fractional-charge energies gives $-3.93$ eV.

The orbital energies contain the same curvature. At self-consistency the energy is stationary in the orbitals, so only its explicit dependence on the occupation contributes to the slope, and $dE/dq=-\varepsilon(q)$, with $\varepsilon$ the energy of the orbital being emptied (Janak's theorem). The parabola has slope $I-\kappa/2$ at $q=0$ and $I+\kappa/2$ at $q=1$. Subtracting,

$$\kappa=\varepsilon(0)-\varepsilon(1).$$

For PBE this gives 10.23 eV, close to the value from total energies.

## What Fock exchange does to the curvature

The Hartree energy includes the repulsion of the hole's charge with itself, a term proportional to $q^2$. Exact exchange cancels it; semilocal exchange does so incompletely. A hybrid replaces a share $\alpha$ of semilocal exchange by Fock exchange and so removes part of the remainder.

Full Fock exchange goes too far. In Hartree–Fock theory with the orbitals held fixed, the self-repulsion of the emptied orbital cancels and the energy is linear in $q$. Letting the orbitals relax means taking, at each $q$, the lowest of many straight lines. The lower edge of a set of straight lines is concave, so $E(q)$ lies above its chord and $\kappa\le0$. The calculations follow this order:

| Functional | $\kappa$, ammonia (eV) |
|---|---|
| PBE | 10.35 |
| HSE06 | 7.54 |
| PBE0 ($\alpha=0.25$) | 6.73 |
| Full Fock exchange, PBE correlation | −3.69 |

The curvature is nearly linear in $\alpha$: mixing the end values gives $0.75\times10.35-0.25\times3.69=6.84$ eV, against 6.73 eV for PBE0. HSE06 also has a quarter of Fock exchange, but only at short range, and it removes less. These values are not converged in the basis: aug-cc-pVDZ gives 9.63, 7.01, 6.21 and −3.66 eV, in the same order and again nearly linear in $\alpha$, and it changes the predicted gain of the pair from $-2.23$ to $-2.05$ eV.

In a free molecule, then, a quarter of Fock exchange still leaves a large curvature. In a crystal the balance is different.

## What the crystal does to the curvature

The other electrons of the crystal polarise around the hole. Let its charge lie inside a sphere of radius $R$, surrounded by a medium of electronic dielectric constant $\varepsilon_\infty$. Without the medium, the field energy outside is

$$\int_R^\infty \frac{e^2q^2}{2r^2}\,dr=\frac{e^2q^2}{2R}.$$

The medium divides it by $\varepsilon_\infty$, so the energy changes by $-(1-1/\varepsilon_\infty)e^2q^2/(2R)$. In the parabola the coefficient of $q^2$ is $+\kappa/2$. Therefore

$$\kappa_{\text{crystal}}=\kappa_{\text{molecule}}-\left(1-\frac1{\varepsilon_\infty}\right)\frac{e^2}{R}.$$

This is a mean-field response: the medium reacts to the average charge $q$. I assume that it is the same for all functionals and that ammonia can stand in for a nitrogen lone pair in GaN. With $\varepsilon_\infty=5.3$ and a sphere holding the crystal volume per nitrogen, $R=1.76$ Å, the reduction is $0.811\times14.40/1.76=6.64$ eV. The curvatures become 3.71 eV for PBE, 0.89 eV for HSE06, 0.09 eV for PBE0 and −10.33 eV for full Fock exchange.

Within this estimate, a quarter of Fock exchange nearly straightens $E(q)$ because the crystal screens. The same share would not suit the free molecule, and a crystal with another dielectric constant would need another share. The PBE0 value of 0.09 eV is a small difference of large numbers and should not be taken literally: changing $R$ by 10% shifts it by 0.6 to 0.7 eV, and a larger basis with diffuse functions for ammonia lowers it by about 0.5 eV.

Parts of the hole on different sites also repel each other falsely. The bare repulsion is $e^2n_in_j/r_{ij}$, where $n_i$ is the share of the hole on site $i$. Fock exchange removes $\alpha f(r_{ij})$ of it, and the medium removes $1-1/\varepsilon_\infty$. What remains is

$$\left[\frac1{\varepsilon_\infty}-\alpha f(r_{ij})\right]\frac{e^2n_in_j}{r_{ij}},$$

with $f=1$ for PBE0 and $f=\operatorname{erfc}(\omega r)$ for HSE06, where $\omega$ sets the range of its Fock exchange. A straight-line functional has neither this term nor $\kappa$.

## The real gain from lattice distortion

A hole share $n$ on a nitrogen pushes its Mg–N bond outward with force $gn$ against a stiffness $K$. For a stretch $x$ the energy is $Kx^2/2-gnx$. Setting the derivative to zero gives $x=gn/K$, and inserting this gives

$$\frac{g^2n^2}{2K}-\frac{g^2n^2}{K}=-\frac{g^2}{2K}n^2.$$

With $g=6$ eV/Å and $K=20$ eV/Å$^2$ a fully localised hole gains 0.90 eV. The ions around the hole also polarise in its long-range field. Replacing $\varepsilon_\infty$ by the static constant $\varepsilon_0=9.5$ in the sphere energy and keeping only the additional part gives

$$\frac12\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_0}\right)\frac{e^2}{R}=0.34\ \text{eV}.$$

The total is $E_{\text{rel}}=1.24$ eV. It is probably too large, because the sphere is smaller than the Mg–N distance of 1.95 Å and the second term therefore partly counts the nearest metal ions again. The slow ions also produce an attraction $-(1/\varepsilon_\infty-1/\varepsilon_0)e^2n_in_j/r_{ij}$ between parts of the hole on different sites. Unlike the false terms, these ionic terms are physical and are kept for every functional. The ions are treated as classical and slow compared with the hole.

## Two sites: the competition in closed form

With $P=\sum_i n_i^2$ and $\sum_i n_i=1$, the on-site terms add up to

$$-E_{\text{rel}}P-\frac{\kappa}{2}(1-P)=-\Lambda P-\frac{\kappa}{2},\qquad \Lambda=E_{\text{rel}}-\frac{\kappa}{2}.$$

Distortion and curvature thus act on the same quantity $P$ with opposite signs. Against localisation there is also the kinetic energy. For two sites with hopping $t$, write $n_{1,2}=(1\pm z)/2$. The hopping energy is $-2t\sqrt{n_1n_2}=-t\sqrt{1-z^2}$, and $P=(1+z^2)/2$, so

$$E(z)=-t\sqrt{1-z^2}-\frac{\Lambda}{2}(1+z^2)-\frac{\kappa}{2},\qquad
\frac{dE}{dz}=z\left(\frac{t}{\sqrt{1-z^2}}-\Lambda\right).$$

If $\Lambda\le t$, the bracket is positive for $0<|z|<1$, and the minimum is the evenly shared hole. If $\Lambda>t$, the even state becomes a maximum and the minima lie at $|z|=\sqrt{1-t^2/\Lambda^2}$.

Take $t=0.30$ eV and, in this small model, bond relaxation alone, $E_{\text{rel}}=0.90$ eV. For $\kappa=0$ the imbalance is $|z|=0.943$. For $\kappa=1.0$ eV, $\Lambda$ falls to 0.40 eV and $|z|$ to 0.661. For $\kappa=1.5$ eV, $\Lambda=0.15$ eV is below $t$ and the hole is shared evenly. Minimising over the hole and both bond lengths together gives the same values. The lattice is equally soft in all three cases; the curvature alone decides.

## The acceptor in the crystal

Now let the hole move on the nitrogen sublattice of cubic GaN, with lattice constant $a=4.5$ Å, one orbital per nitrogen and hopping $t=0.10$ eV to twelve neighbours. A hole costs more energy the deeper it lies in the valence band, so the valence edge is the minimum of the hole band. The zero of the hopping energy is a hole held on one site. A fully spread hole has hopping energy $-12t=-1.20$ eV. Near this band minimum the energy rises as $ta^2k^2$, which corresponds to a mass $\hbar^2/(2ta^2)=1.88\,m_e$. The negatively charged magnesium attracts the hole by $e^2/(\varepsilon_0d)$ at distance $d$.

Consider first a hole confined to one nitrogen next to the magnesium, at $d=1.95$ Å. It has no hopping energy and $P=1$. Its binding $B$, measured from a fully spread hole in the same functional, is

$$B_{\text{one site}}=\frac{e^2}{\varepsilon_0d}+E_{\text{rel}}-12t-\frac{\kappa}{2}
=0.78+1.24-1.20-\frac{\kappa}{2}\ \text{eV}.$$

The last term arises because the fully spread hole has energy $-12t-\kappa/2$. The three physical terms leave 0.82 eV in favour of localisation. PBE subtracts 1.86 eV, which puts the confined hole about 1.0 eV above the spread one. HSE06 subtracts 0.45 eV and PBE0 0.05 eV, and the confined hole stays bound. Since the confined hole is a trial state, the lowest state of the model is bound at least this strongly.

The full minimisation includes hopping and all interactions between sites. It gives every nitrogen the same $E_{\text{rel}}$, although only four have a bond to magnesium; for the others the bond term stands for the stretching of a bond to gallium. It was started from a localised and from a spread hole, and the lower result was kept:

| Functional | Largest share | Bond stretch (Å) | Binding (eV) |
|---|---|---|---|
| PBE | 0.06 | 0.02 | 0.11 |
| HSE06 | 0.94 | 0.28 | 0.45 |
| PBE0 | 0.95 | 0.28 | 0.85 |
| Straight line | 0.97 | 0.29 | 0.88 |

In PBE the hole occupies about 45 sites, as measured by $1/P$, in the cluster of 12 Å radius used here. A larger cluster lets it spread further, so this number is a lower bound: at 20 Å radius the hole covers about 69 sites, the largest share is 0.05 and the binding is about 0.02 eV larger. Both starts reach the same energy: the search found no separate localised solution. In the hybrids the hole sits on one nitrogen, whose bond to magnesium stretches by $6\times0.94/20=0.28$ Å, or 14% of its length. The hybrid bindings inherit the basis error of $\kappa$: with the aug-cc-pVDZ curvatures they become 0.69 eV for HSE06 and 1.09 eV for PBE0, while the PBE hole stays spread and the hybrid holes stay localised.

For HSE06 the spread start ended 0.20 eV above the localised state. That start treats the four neighbouring nitrogens alike, so symmetry may have held it there; whether it is a true local minimum was not established.

## Removing one cause at a time

Keep the lattice free and remove the false self-interaction: this is the straight-line case, and the hole localises. Keep PBE0 and freeze the lattice in the geometry of the ionised acceptor: the largest share drops from 0.95 to 0.11. At a nearly straight $E(q)$, distortion is therefore needed. Fock exchange stops the functional from cancelling the relaxation energy, and the relaxation energy localises the hole.

This division of roles fails for large $\alpha$. With full Fock exchange $-\kappa/2=+5.17$ eV, and even without relaxation the one-site estimate gives $0.78-1.20+5.17=4.75$ eV of binding. That localisation would be as false as the spreading in PBE. A localised hole is thus no proof of a good functional; the curvature has to be checked as well.

Between PBE and PBE0, with all other parameters fixed and $\kappa$ interpolated linearly, the largest share is 0.14 at $\alpha=0.15$ and 0.87 at $\alpha=0.20$. The change of solution lies between these two values for this parameter set.

## How far the model reaches

The lattice constant, dielectric constants and mass are round values in the rough regime of GaN; $g$ and $K$ are chosen to give a bond stretch of a few tenths of an ångström. The real acceptor level lies roughly 0.2 eV above the valence edge, so the straight-line binding of 0.88 eV is several times too large. The relaxation energy is probably overestimated: even without magnesium, $E_{\text{rel}}-12t=+0.04$ eV favours a hole held on one nitrogen of perfect GaN, whereas real holes there move as band carriers. This can be only part of the cause. If $E_{\text{rel}}$ alone is lowered, even the straight-line hole spreads once $E_{\text{rel}}$ drops from 0.8 to 0.7 eV, where it is still bound by more than 0.4 eV, and at $E_{\text{rel}}=0$ the binding remains 0.38 eV, because the magnesium binds a spread hole too. The single band and the simple screened attraction close to the magnesium are other possible sources of error. Localisation in this model thus depends on the chosen relaxation energy; it is not derived for GaN. The model explains why functionals disagree; it does not predict the level.

The contrast between PBE and PBE0 survives moderate changes of the hopping or the cavity radius made one at a time. Raising the hopping by 20% gives largest shares of 0.05 and 0.91. Combined changes can remove the contrast: with $E_{\text{rel}}$ also lowered by 20%, the shares are 0.05 and 0.15. A cavity radius 10% smaller leaves the PBE hole spread, with a share of 0.07, and one 10% larger leaves the PBE0 hole localised, with 0.84. In these tests the radius was changed in $\kappa$ only, and the ionic relaxation energy was kept at 0.34 eV; the estimate for HSE06 that follows does the same. HSE06 is less secure: the larger radius would raise its $\kappa$ by 0.60 eV to about 1.5 eV and cut the one-site binding to about 0.07 eV. In the full minimisation the HSE06 hole then spreads, with a largest share of about 0.15 and a binding of 0.22 eV, so its localisation does not survive this change.

Real p-type layers also break the assumption of an isolated acceptor. At $3\times10^{19}$ cm$^{-3}$ a sphere holding one magnesium atom has a radius of 2.0 nm. A second, ionised magnesium at that distance attracts the hole by 0.08 eV. This shifts the localised and the spread HSE06 solution almost equally, because both lie close to the first magnesium, but it changes the binding measured from a distant free hole. Temperature matters too: $k_BT$ is 0.03 eV at 300 K but 0.11 eV at 1300 K, a rough growth temperature, where a single static hole configuration is a poor description. Wurtzite GaN, finally, makes one of the four neighbouring nitrogens different from the other three, which the cubic model leaves out.

For dopant incorporation, the curvature error enters through the charge state. Ionised magnesium has no hole, so in this model its energy contains no such term. Neutral magnesium does, and a functional that spreads the hole falsely also misplaces the neutral energy and the acceptor level derived from it.

## Calculated quantities

```
NH3, 6-31G*: curvature kappa from energies | from orbital energies
  PBE: 10.35 | 10.23 eV
  HSE06: 7.54 | 7.48 eV
  PBE0: 6.73 | 6.66 eV
  full Fock: -3.69 | -3.71 eV
PBE, hole over 4 distant NH3: computed -3.93 eV, formula -3.88 eV
PBE, real pair at 10 A: computed -2.28 eV, formula -2.23 eV
Two-site model: t = 0.3 eV, g^2/2K = 0.90 eV
  kappa 0.0 eV, Lambda 0.90 eV: |n1-n2| = 0.943
  kappa 1.0 eV, Lambda 0.40 eV: |n1-n2| = 0.661
  kappa 1.5 eV, Lambda 0.15 eV: |n1-n2| = 0.000
Crystal: a = 4.5 A, eps_fast = 5.3, eps_static = 9.5
  t = 0.10 eV (mass 1.88 m_e), g = 6.0 eV/A, K = 20.0 eV/A^2
  nearest Mg-N distance = 1.95 A, sites in cluster = 312
  cavity radius = 1.76 A, screening lowers kappa by 6.64 eV
  relaxation: bond 0.90 + ionic 0.34 = 1.24 eV
Screened kappa in the crystal:
  PBE: 3.71 eV
  HSE06: 0.89 eV
  PBE0: 0.09 eV
  full Fock: -10.33 eV
Acceptor hole: largest share | sites occupied | stretch | binding
  PBE: 0.061 | 44.6 | 0.018 A | 0.11 eV
  HSE06: 0.942 | 1.1 | 0.282 A | 0.45 eV
  PBE0: 0.948 | 1.1 | 0.284 A | 0.85 eV
  straight line: 0.967 | 1.1 | 0.290 A | 0.88 eV
Energy of spread-start minus localised-start solution:
  PBE: 0.000 eV
  HSE06: 0.197 eV
  PBE0: 0.000 eV
  straight line: 0.000 eV
PBE0 with frozen lattice: largest share = 0.109
Fock share | kappa | largest hole share:
  0.00 | 3.71 eV | 0.061
  0.05 | 2.98 eV | 0.078
  0.10 | 2.26 eV | 0.103
  0.15 | 1.54 eV | 0.135
  0.20 | 0.81 eV | 0.869
  0.25 | 0.09 eV | 0.948
First scanned Fock share that localises = 0.20
Neglected or uncertain effects:
  PBE, cavity radius -10 %: share = 0.069
  PBE0, cavity radius +10 %: share = 0.836
  hopping +20 %: share PBE 0.052, PBE0 0.910
  PBE energy change, cluster 12 to 14 A = -0.009 eV
  zero-point energy of bond mode = 0.039 eV
  kT at 300 K = 0.026 eV, at 1300 K = 0.112 eV
  Mg at 3e+19 cm^-3: spacing 2.00 nm, Coulomb energy 0.076 eV
```
